# How Much Tensile Stress Can Grain Coalescence Put into a Film?

Q: You say that a film pulls itself into tension when its grains grow together. Nobody stretches it. Where does the energy come from?

A: From the side walls of the grains. Take square columns of side \(L\) and height \(h\) standing on a substrate, with a narrow gap of width \(g\) between neighbours. Each wall has a surface energy \(\gamma_s\) per unit area. When two walls meet, both surfaces vanish and one grain boundary, of energy \(\gamma_b\) per unit area, replaces them. If \(2\gamma_s>\gamma_b\), energy is released, and it can pay for stretching the columns across the gaps.

I assume that the columns are free of stress before closure, that their centres stay at fixed spacing, that no external force does work, and that no atoms are added while the gaps close. The temperature is constant, so the surface and elastic terms are free energies, and their sum cannot rise in a spontaneous change from the open to the closed state. Tension is counted positive.

Q: Count the surfaces for me. A factor of two is easily lost there.

A: A column has four walls, each of area \(Lh\), so the open state costs \(4Lh\gamma_s\) per column. After closure the column touches four boundaries, but each is shared with a neighbour, so two belong to it. The closed state costs \(2Lh\gamma_b\). The energy released per column is

\[
4Lh\gamma_s-2Lh\gamma_b=2Lh\,\Delta\gamma,\qquad \Delta\gamma=2\gamma_s-\gamma_b .
\]

The top face widens slightly when the column stretches. I neglect this and any change in the energy of the base.

Q: And the price of stretching? I would write \(\tfrac12 E\varepsilon^2\) per unit volume.

A: That holds for a bar pulled along one direction. Here the column is pulled equally along \(x\) and \(y\), while its top is free, so for uniform strain \(\sigma_{zz}=0\). In an isotropic solid with Young's modulus \(E\) and Poisson's ratio \(\nu\), Hooke's law with \(\sigma_{xx}=\sigma_{yy}=\sigma\) gives

\[
\varepsilon=\frac{\sigma-\nu\sigma}{E}\quad\Rightarrow\quad \sigma=M\varepsilon,\qquad M=\frac{E}{1-\nu}.
\]

The energy density is half of stress times strain, summed over the two directions that do work:

\[
w=\tfrac12(\sigma\varepsilon+\sigma\varepsilon)=M\varepsilon^2 .
\]

The two directions cancel the factor one half.

Q: My film is gallium arsenide, which is not isotropic.

A: Suppose its cubic (001) planes lie parallel to the substrate. The free top requires

\[
\sigma_{zz}=2C_{12}\varepsilon+C_{11}\varepsilon_{zz}=0\quad\Rightarrow\quad \varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}\,\varepsilon .
\]

Insert this into the in-plane stress:

\[
\sigma=(C_{11}+C_{12})\varepsilon+C_{12}\varepsilon_{zz}
=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)\varepsilon .
\]

The bracket is \(M\) for this texture. An equal stretch along \(x\) and \(y\) looks the same after any rotation about \(z\), so grains turned in the plane have the same \(M\).

Q: Then balance the two energies.

A: Each column must widen by \(g\), since each of its walls moves outward by \(g/2\). The strain is \(\varepsilon=g/L\), and the elastic cost per column is

\[
M\varepsilon^2L^2h=M\frac{g^2}{L^2}L^2h=Mg^2h .
\]

Closure lowers the total energy, or leaves it unchanged, if

\[
Mg^2h\le 2Lh\,\Delta\gamma\quad\Rightarrow\quad g\le g_{\max}=\sqrt{\frac{2L\,\Delta\gamma}{M}} .
\]

The height cancels because both energies are proportional to it. The stress is \(\sigma=Mg/L\), so its largest value is

\[
\sigma_{\max}=\frac{M}{L}\sqrt{\frac{2L\,\Delta\gamma}{M}}=\sqrt{\frac{2M\,\Delta\gamma}{L}} .
\]

At fixed \(M\) and \(\Delta\gamma\) this falls as \(L^{-1/2}\). The released energy per unit volume is proportional to wall area over volume, which goes as \(1/L\), and the stress is the square root of an energy density times a modulus. For this bound, the relevant \(L\) is the grain size at the moment of closure. If the grains coarsen later, the loss of boundaries can add tension of its own, which the bound does not cover.

Q: You have assumed uniform strain. A real column is stuck to its substrate, and the strain near the base must be complicated. Perhaps a clever non-uniform state carries more stress for the same energy.

A: It cannot, if "stress" means the volume average over the column,

\[
\bar\sigma=\tfrac12\left(\langle\sigma_{xx}\rangle+\langle\sigma_{yy}\rangle\right).
\]

The first step is to find the average of \(\sigma_{zz}\). Cut the column at any height and consider the part above the cut. Its top is free. Its open walls carry no force, and I assume mirror symmetry at the closed junctions, so they carry no vertical shear. Vertical balance then demands \(\int\sigma_{zz}\,dA=0\) on the cut. This holds at every height, so \(\langle\sigma_{zz}\rangle=0\), although \(\sigma_{zz}\) need not vanish at each point.

The second step uses the energy density written as a function of stress, \(w(\boldsymbol\sigma)\), which is a positive quadratic form in a stable linear solid. Split the stress into its average and a remainder, \(\boldsymbol\sigma=\langle\boldsymbol\sigma\rangle+\boldsymbol\sigma'\). The cross term is linear in \(\boldsymbol\sigma'\) and averages to zero, so

\[
\langle w(\boldsymbol\sigma)\rangle=w(\langle\boldsymbol\sigma\rangle)+\langle w(\boldsymbol\sigma')\rangle\ge w(\langle\boldsymbol\sigma\rangle).
\]

Non-uniformity costs energy without adding to the average.

Q: The average stress may still differ between \(x\) and \(y\).

A: Write \(\langle\sigma_{xx}\rangle=\bar\sigma+d\) and \(\langle\sigma_{yy}\rangle=\bar\sigma-d\). For the isotropic solid, with \(\langle\sigma_{zz}\rangle=0\),

\[
w(\langle\boldsymbol\sigma\rangle)=\frac{(\bar\sigma+d)^2+(\bar\sigma-d)^2-2\nu(\bar\sigma^2-d^2)}{2E}+w_{\rm shear}
\]
\[
=\frac{1-\nu}{E}\,\bar\sigma^2+\frac{1+\nu}{E}\,d^2+w_{\rm shear}\ \ge\ \frac{\bar\sigma^2}{M}.
\]

For the (001) cubic film, use the cube axes. The same algebra gives \((S_{11}+S_{12})\bar\sigma^2+(S_{11}-S_{12})d^2+w_{\rm shear}\), where \(S_{ij}\) are the compliances. Equal biaxial stress gives \(\varepsilon=(S_{11}+S_{12})\sigma\), so \(S_{11}+S_{12}=1/M\), and stability makes \(S_{11}-S_{12}\) positive. The sum \(\sigma_{xx}+\sigma_{yy}\) does not change under rotation about \(z\), so \(\bar\sigma\) is the same in either set of axes.

The elastic energy \(U\) of the column therefore satisfies \(U\ge L^2h\,\bar\sigma^2/M\). Walls that close over part of their height release less than \(2Lh\,\Delta\gamma\), and energy stored in the substrate is a further cost. Hence

\[
L^2h\,\frac{\bar\sigma^2}{M}\le U\le 2Lh\,\Delta\gamma
\quad\Rightarrow\quad
\bar\sigma\le\sqrt{\frac{2M\,\Delta\gamma}{L}} .
\]

The uniform estimate is thus an upper bound on the average stress. A local stress, for instance at the lower edge of a closed wall, can be higher.

Q: Show me a case where the inequality is strict and I can follow the loss.

A: Let the base slide freely, and let the gaps be \(g\) along \(x\) and \(0.4g\) along \(y\). With \(\varepsilon=g/L\), the mean in-plane strain is \(0.7\varepsilon\), and the strains differ from it by \(\pm0.3\varepsilon\). Take the walls as {110} planes, so that \(x\) and \(y\) lie at 45° to the cube axes. The difference part is then a pure shear in the cube axes, with stress \(2C_{44}\) times \(0.3\varepsilon\). The energy density is

\[
w=M(0.7\varepsilon)^2+2C_{44}(0.3\varepsilon)^2 .
\]

The first term alone is \(\bar\sigma^2/M\). At the energetic threshold \(w=2\Delta\gamma/L=\sigma_{\max}^2/M\), so with \(M=124.0\) GPa and \(C_{44}=60\) GPa

\[
\frac{\bar\sigma}{\sigma_{\max}}=\sqrt{\frac{124.0\times0.49}{124.0\times0.49+120\times0.09}}=0.92 .
\]

A three-dimensional finite-element calculation gives 0.921. The shear part uses energy and adds nothing to the average tension.

Q: Is the bound ever reached?

A: Yes, in this model, with equal gaps of width \(g_{\max}\) and a base that slides freely, because the strain is then uniform. A bonded base falls short. If the wall closed right down to a rigid substrate, its displacement would jump from zero to \(g/2\) at the bottom edge. At distance \(r\) from that edge the strain would be of order \(g/r\) and the energy density of order \(Mg^2/r^2\). Integrated over the area element \(r\,dr\), this diverges logarithmically. A strip of wall at the base must stay open.

In a tall column this disturbance is confined to a height of order \(L\). To leading order in \(L/h\), the mean stress is \(M(g/L)(1-a_1L/h)\), the elastic energy is \(Mg^2h(1+a_2L/h)\), and the released energy is \(2Lh\,\Delta\gamma(1-a_3L/h)\), with constants \(a_i\) that do not depend on \(h\). Equating the energies gives \(g\), and then

\[
\frac{\bar\sigma}{\sigma_{\max}}=\left(1-a_1\frac Lh\right)\sqrt{\frac{1-a_3L/h}{1+a_2L/h}}
\approx1-\left(a_1+\frac{a_2+a_3}{2}\right)\frac Lh .
\]

The finite-element ratios for a rigid, bonded substrate are 0.83, 0.91, 0.95 and 0.98 at \(h/L=1,2,4,8\), with \(L\) held at 50 nm. From \(h/L=4\) to 8 the unrounded shortfall drops by a factor 1.97, close to the factor 2 expected.

Q: How was the open strip chosen?

A: Several lengths were tried, and the one with the largest mean stress was kept. In all four cases this was 4.2 nm, the shortest length tried. On finer meshes graded toward the edge of the strip, strips of 2 nm and less give lower ratios, so the largest stress does occur near this length. For \(h/L=4\) and an open strip of 12.5 nm, halving the mesh size changed the ratio by less than 0.0001. The 4.2 nm strip is only one element high on the mesh used for the ratios quoted above, and on finer meshes they rise to 0.85, 0.92, 0.96 and 0.98. This strip maximizes the stress but is not in equilibrium. At the threshold gap, lengthening it releases more than twice \(\Delta\gamma\) per unit area of boundary, so it would reopen to roughly \(L/4\). There the ratio is about 0.77 at \(h/L=1\) and 0.94 at \(h/L=4\). The trend with height is the safer result.

Q: Now give me numbers, with the arithmetic.

A: Take a polycrystalline GaAs film with (001) texture on silica, with \(L=50\) nm and \(h=200\) nm. Rough typical inputs are \(C_{11}=119\) GPa, \(C_{12}=54\) GPa, \(\gamma_s=0.80\) J/m² and \(\gamma_b=0.50\) J/m². Then

\[
M=119+54-\frac{2\times54^2}{119}=124.0\ \text{GPa},\qquad
\Delta\gamma=2\times0.80-0.50=1.10\ \text{J/m}^2 .
\]

Since 1 J/m² equals 1 GPa nm,

\[
\sigma_{\max}=\sqrt{\frac{2\times124.0\times1.10}{50}}\ \text{GPa}=2.3\ \text{GPa}\quad(2300\ \text{MPa}).
\]

The strain is \(2.336/124.0=1.9\,\%\), and the widest gap that can close is \(0.0188\times50=0.94\) nm. With the other inputs fixed, the bound is 3.7 GPa at \(L=20\) nm, 1.2 GPa at 200 nm and 0.52 GPa at 1000 nm. From 50 to 200 nm the grain size grows fourfold and the bound halves. The closable gap doubles, but it is spread over a column four times as wide.

Q: If all your square columns had {110} walls, they would be aligned with each other. Where would a boundary energy of 0.50 J/m² come from?

A: In a real film, largely from misorientation, which your aligned columns would lack. In GaAs they could still differ by a quarter turn, which exchanges the Ga and As sites, or by a shift of one lattice against the next, but the model derives no boundary energy from either. The array and the single wall energy are idealizations. You can remove one uncertain input by setting \(\gamma_b=0\), the most favourable case for closure. The bound rises to 2.8 GPa, a factor \(\sqrt{1.60/1.10}=1.21\).

Q: A stress of 2.3 GPa is still enormous. Should I expect it in my film?

A: No. The stress after closure is \(Mg/L\), set by the gap that is actually there. The bound belongs to the widest gap that energy permits, and nothing so far says that such a gap finds a way to close.

Consider the columns stretching uniformly while their walls are still apart. They pay the elastic energy before receiving any surface energy. For the widest gap, the cost just before contact equals the whole later gain:

\[
2Lh\,\Delta\gamma=2\times50\times200\times1.10\times10^{-18}\ \text{J}=2.2\times10^{-14}\ \text{J}=137\ \text{keV}.
\]

At a growth temperature of 570 K, \(k_BT\) is 0.049 eV. Thermal motion will not carry whole walls across together.

Q: Then how can a gap close at all?

A: Growth can bring the walls into contact at one place, and the closed region can spread from there like a zip. In a tall column, let the closed length advance by \(dz\), far from both ends. The strained region near the front moves along unchanged, a length \(dz\) of closed column is added, and the same length of unstrained open column is lost. The energy changes by

\[
dE=\left(Mg^2-2L\,\Delta\gamma\right)dz .
\]

This is negative for \(g<g_{\max}\), so zipping has the same threshold as before. The energy of starting the zip is a separate matter that this balance does not supply.

Q: Suppose nothing starts the zip except attraction between the walls.

A: Then the gap must lie within the reach \(r\) of atomic attraction, roughly 0.3 nm. The largest stress is then of order

\[
\sigma_r=\frac{Mr}{L}=\frac{124.0\times0.3}{50}\ \text{GPa}=0.74\ \text{GPa}.
\]

This is an estimate, not a bound, and at fixed \(r\) it scales as \(1/L\). It meets the energetic bound where \(g_{\max}=r\), at \(L=Mr^2/(2\Delta\gamma)\approx5\) nm. For larger grains it lies below the bound, by a factor of about three at 50 nm. If closure alone sets the stress, as \(Mg/L\), an \(L^{-1/2}\) law requires gaps that grow as \(L^{1/2}\), which the energy balance permits but does not enforce. In a measured film, later stress relief that depends on grain size, such as plastic flow, could produce a similar law.

Q: Set the model beside a real film. Which assumption fails worst?

A: Suppose your film shows a growth stress of a few tenths of a GPa. The bound is well above that. One assumption that growth can break is that no atoms enter while the gaps close. With a lattice constant of 0.565 nm, the (220) planes are 0.200 nm apart. The widest gap has room for \(0.942/0.200=4.7\) such planes. Each plane inserted in every boundary lowers the stress by \(124.0\times0.200/50\approx0.5\) GPa, so about five remove it entirely. Bonding matters far less: at \(h/L=4\), a rigid substrate lowers the attainable stress from 2.3 to about 2.2 GPa.

Q: And the smaller omissions?

A: Here are rough sizes for the same film.

- Surface stress. The walls and top of an open column carry a surface stress \(f\), roughly 1 N/m. Force balance on a vertical cut, \(\sigma Lh+2fh+fL=0\), with no force carried by the base, gives \(\sigma=-2f/L-f/h=-45\) MPa before closure, about 2 % of the bound in size. The walls also give a vertical stress \(-4f/L=-80\) MPa, so \(\langle\sigma_{zz}\rangle\) is not strictly zero. For uniform strain and a boundary stress between 0 and 1 N/m, these terms lower the bound by 0.3 to 1 %.
- Nonlinear elasticity. In one dimension the energy density is \(\tfrac12C_{11}\varepsilon^2+\tfrac16C_{111}\varepsilon^3\). With \(|C_{111}|/C_{11}\) near 5, the cubic term is \(5\varepsilon/3\), or 3 %, of the quadratic one at the maximum strain. A biaxially stretched film involves further third-order constants, so this gives only the order of magnitude; the correction may be twice as large.
- Temperature. A modulus loss of \(10^{-4}\) per kelvin between 300 and 570 K lowers the bound by 1.4 %.
- Texture. With (111) planes parallel to the substrate, \(M\) is 175 GPa. At the same \(\Delta\gamma\) and \(L\), the bound is 1.19 times higher.

Q: I measure my film at room temperature, after cooling. Does the bound apply to that reading?

A: Not directly. GaAs contracts more than silica, with expansion coefficients of roughly \(6.0\times10^{-6}\) and \(0.5\times10^{-6}\) per kelvin. Cooling by 270 K adds a tension

\[
M\,\Delta\alpha\,\Delta T=124.0\ \text{GPa}\times5.5\times10^{-6}\times270=0.18\ \text{GPa}.
\]

This has nothing to do with coalescence and must be subtracted first. If the remaining average tension still exceeds \(\sqrt{2M\,\Delta\gamma/L}\), with \(L\) taken at closure, then coalescence under the stated assumptions cannot account for all of it. Another source of stress is present, or an input or an assumption is wrong. Grain shape is one such assumption: at equal cross-section, elongated rectangular columns have more wall area than square ones, so their bound is higher. If the tension lies below the bound, coalescence is possible as a cause but not proved. The numerical output below lists the main values used here.

## Computed results

```
Rough inputs: (001)-textured GaAs film on silica
C11, C12, C44 = 119, 54, 60 GPa
wall energy = 0.80 J/m^2
boundary energy = 0.50 J/m^2
grain side L = 50 nm; height h = 200 nm
walls per grain = 4
boundaries per grain = 2
dgamma = 1.10 J/m^2
biaxial modulus M(001) = 124.0 GPa
Main results
maximum strain = 1.88 %
maximum gap = 0.942 nm
stress bound = 2.336 GPa = 2336 MPa
bound with zero boundary energy = 2.817 GPa
L = 20 nm: bound = 3.693 GPa, gap = 0.60 nm
L = 50 nm: bound = 2.336 GPa, gap = 0.94 nm
L = 200 nm: bound = 1.168 GPa, gap = 1.88 nm
L = 1000 nm: bound = 0.522 GPa, gap = 4.21 nm
Finite-element tests (stress at threshold / bound)
unequal gaps, y/x = 0.4: ratio = 0.921
bonded, h/L = 1: ratio = 0.83, open length = 4.2 nm
bonded, h/L = 2: ratio = 0.91, open length = 4.2 nm
bonded, h/L = 4: ratio = 0.95, open length = 4.2 nm
bonded, h/L = 8: ratio = 0.98, open length = 4.2 nm
shortfall ratio, h/L = 4 to 8: 1.97
ratio change on halving mesh size = 0.0000
bonded example, h/L = 4: stress = 2.2 GPa
Neglected effects, rough sizes
surface energy released per grain = 137 keV
kT at 570 K = 0.049 eV
attraction reach = 0.3 nm
stress if gap equals this reach = 0.74 GPa
surface stress = 1.0 N/m
resulting stress before closure = -45 MPa
|C111|/C11 = 5
cubic/quadratic energy (1D) = 3.1 %
modulus loss per kelvin = 1.0e-04 1/K
bound loss, 300 to 570 K = 1.4 %
biaxial modulus M(111) = 175.0 GPa
bound ratio (111)/(001) = 1.19
film, silica expansion = 6.0e-06, 5.0e-07 1/K
thermal stress after cooling = 184 MPa
lattice constant = 0.565 nm
(220) plane spacing = 0.200 nm
inserted planes that cancel the gap = 4.7
```
